# Lanczos Resolvent for 2p–3d Multiplet Spectra with Bit-Coded Determinants: verification in Python

```python
# RESULT UNDER TEST: the 2p -> 3d absorption of a d^n ion in a cubic field,
#   I(w) = -(1/(pi g)) Im sum_a <a|T' (w + E_g + i Gamma - H_f)^(-1) T|a>,
# computed by Lanczos continued fractions, equals the spectrum from full
# diagonalization, within an explicit bound that falls with the step count.
# SYMBOLS: a = one of g degenerate ground states, E_g = their energy,
# H_f = Hamiltonian of 2p^5 3d^(n+1), T = dipole operator (angular part),
# Gamma = half width, F and G = Slater integrals, zeta = spin-orbit constants,
# ten_dq = cubic splitting. Energies are in eV. A determinant is an integer
# whose bits are the occupations of 6 2p and then 10 3d spin-orbitals.
from functools import lru_cache
from itertools import combinations, product
from math import factorial, sqrt, pi
import numpy as np
from scipy.constants import physical_constants
from scipy.signal import find_peaks
from scipy.sparse import csr_matrix, identity
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j

ORBITALS = [(l, m, s) for l in (1, 2) for m in range(-l, l + 1) for s in (1, -1)]
POSITION = {orb: i for i, orb in enumerate(ORBITALS)}
rng = np.random.default_rng(7)


@lru_cache(maxsize=None)
def angular(k, l, m, lp, mp):
    """Matrix element <l m|C_{k,m-mp}|lp mp> from 3j symbols."""
    if (k + l + lp) % 2 or k < abs(l - lp) or k > l + lp or abs(m - mp) > k:
        return 0.0
    return float((-1) ** m * sqrt((2 * l + 1) * (2 * lp + 1))
                 * float(wigner_3j(l, k, lp, 0, 0, 0))
                 * float(wigner_3j(l, k, lp, -m, m - mp, mp)))


def flip(det, i):
    """Create or annihilate in orbital i: new determinant and sign."""
    sign = -1 if (det & ((1 << i) - 1)).bit_count() % 2 else 1
    return det ^ (1 << i), sign


def build_matrix(dets, h1, u):
    """Many-electron matrix of h1 and u, acting on bit-coded determinants."""
    n = len(h1)
    index = {det: i for i, det in enumerate(dets)}
    single = [[(a, h1[a, c]) for a in range(n) if abs(h1[a, c]) > 1e-12]
              for c in range(n)]
    anti = u - u.transpose(0, 1, 3, 2)
    pairs = list(combinations(range(n), 2))
    double = {(c, d): [(a, b, anti[a, b, c, d]) for a, b in pairs
                       if abs(anti[a, b, c, d]) > 1e-12] for c, d in pairs}
    rows, cols, vals = [], [], []
    for col, det in enumerate(dets):
        occupied = [i for i in range(n) if det >> i & 1]
        for c in occupied:
            d1, s1 = flip(det, c)
            for a, value in single[c]:
                if not d1 >> a & 1:
                    d2, s2 = flip(d1, a)
                    rows.append(index[d2])
                    cols.append(col)
                    vals.append(s1 * s2 * value)
        for c, d in combinations(occupied, 2):
            d1, s1 = flip(det, c)
            d2, s2 = flip(d1, d)
            for a, b, value in double[c, d]:
                if not (d2 >> a & 1 or d2 >> b & 1):
                    d3, s3 = flip(d2, b)
                    d4, s4 = flip(d3, a)
                    rows.append(index[d4])
                    cols.append(col)
                    vals.append(s1 * s2 * s3 * s4 * value)
    matrix = csr_matrix((vals, (rows, cols)), shape=(len(dets), len(dets)))
    matrix.data[np.abs(matrix.data) < 1e-12] = 0.0
    matrix.eliminate_zeros()
    return matrix


def coulomb(slater):
    """Repulsion tensor; slater has tables 'pp', 'pd', 'dd', 'exchange'."""
    n = len(ORBITALS)
    u = np.zeros((n,) * 4)
    for a, b, c, d in product(range(n), repeat=4):
        la, ma, sa = ORBITALS[a]
        lb, mb, sb = ORBITALS[b]
        lc, mc, sc = ORBITALS[c]
        ld, md, sd = ORBITALS[d]
        if sa != sc or sb != sd or ma + mb != mc + md:
            continue
        if la == lc and lb == ld:
            table = slater.get({2: 'pp', 3: 'pd', 4: 'dd'}[la + lb], {})
        elif la == ld and lb == lc:
            table = slater.get('exchange', {})
        else:
            continue
        u[a, b, c, d] = sum(r * angular(k, la, ma, lc, mc)
                            * angular(k, ld, md, lb, mb)
                            for k, r in table.items())
    return u


def one_body(zeta_p=0.0, zeta_d=0.0, ten_dq=0.0):
    """Spin-orbit coupling of both shells and cubic field on 3d."""
    h = np.zeros((len(ORBITALS),) * 2)
    for i, (l, m, s) in enumerate(ORBITALS):
        zeta = zeta_p if l == 1 else zeta_d
        h[i, i] += zeta * m * s / 2
        if s == 1 and m < l:
            j = POSITION[l, m + 1, -1]
            h[i, j] += zeta / 2 * sqrt(l * (l + 1) - m * (m + 1))
            h[j, i] = h[i, j]
        if l == 2:
            h[i, i] += ten_dq * {0: 0.6, 1: -0.4, 2: 0.1}[abs(m)]
            if abs(m) == 2:
                h[i, POSITION[l, -m, s]] += 0.5 * ten_dq
    return h


def configuration(n_p, n_d):
    return [sum(1 << i for i in p + d) for p in combinations(range(6), n_p)
            for d in combinations(range(6, 16), n_d)]


def hamiltonian(n_p, n_d, slater, **fields):
    return build_matrix(configuration(n_p, n_d), one_body(**fields), coulomb(slater))


def dipole(n_d, q):
    """Matrix of T_q from 2p^6 3d^n_d to 2p^5 3d^(n_d+1)."""
    start, end = configuration(6, n_d), configuration(5, n_d + 1)
    index = {det: i for i, det in enumerate(end)}
    t = np.zeros((len(end), len(start)))
    for col, det in enumerate(start):
        for p in range(6):
            _, m, s = ORBITALS[p]
            d = POSITION[2, m + q, s]
            if not det >> d & 1:
                d1, s1 = flip(det, p)
                d2, s2 = flip(d1, d)
                t[index[d2], col] += s1 * s2 * angular(1, 2, m + q, 1, m)
    return t


def lanczos(h, v, steps, reorthogonalize=True):
    """Squared norm of v, diagonal alpha, off-diagonal beta, Lanczos vectors."""
    mu0 = v @ v
    basis = np.zeros((steps, len(v)))
    basis[0] = v / sqrt(mu0)
    alpha, beta = [], []
    for j in range(steps):
        w = h @ basis[j]
        if j:
            w = w - beta[-1] * basis[j - 1]
        alpha.append(basis[j] @ w)
        w = w - alpha[-1] * basis[j]
        if reorthogonalize:
            for _ in range(2):
                w = w - basis[:j + 1].T @ (basis[:j + 1] @ w)
        beta.append(np.linalg.norm(w))
        if beta[-1] < 1e-9:
            break
        if j + 1 < steps:
            basis[j + 1] = w / beta[-1]
    return mu0, np.array(alpha), np.array(beta), basis[:len(alpha)]


def continued_fraction(z, mu0, alpha, beta, steps):
    steps = min(steps, len(alpha))
    g = 1 / (z - alpha[steps - 1])
    for j in range(steps - 2, -1, -1):
        g = 1 / (z - alpha[j] - beta[j] ** 2 * g)
    return mu0 * g


# Angular matrix elements against direct quadrature of spherical harmonics.
x_nodes, x_weights = np.polynomial.legendre.leggauss(20)


def theta(l, m):
    k = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - k) / factorial(l + k))
    return ((-1) ** k if m < 0 else 1) * norm * lpmv(k, l, x_nodes)


for l, lp in product((1, 2), repeat=2):
    for m, mp, k in product(range(-l, l + 1), range(-lp, lp + 1), range(5)):
        if abs(m - mp) <= k:
            integral = sqrt(2 / (2 * k + 1)) * np.sum(
                x_weights * theta(l, m) * theta(k, m - mp) * theta(lp, mp))
            assert abs(integral - angular(k, l, m, lp, mp)) < 1e-11

# Bit algebra against explicit Jordan-Wigner matrices, random interactions.
n_small = 6
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
annihilators = []
for i in range(n_small):
    op = np.eye(1)
    for bit in range(n_small - 1, -1, -1):
        op = np.kron(op, np.eye(2) if bit > i else
                     lower if bit == i else np.diag([1.0, -1.0]))
    annihilators.append(op)
h_small = rng.normal(size=(n_small,) * 2)
h_small = h_small + h_small.T
u_small = rng.normal(size=(n_small,) * 4)
u_small = u_small + u_small.transpose(1, 0, 3, 2)
u_small = u_small + u_small.transpose(2, 3, 0, 1)
explicit = np.zeros((2 ** n_small,) * 2)
for i, j in product(range(n_small), repeat=2):
    explicit += h_small[i, j] * annihilators[i].T @ annihilators[j]
    right = sum(u_small[i, j, k, l] * annihilators[l] @ annihilators[k]
                for k, l in product(range(n_small), repeat=2))
    explicit += 0.5 * annihilators[i].T @ annihilators[j].T @ right
coded = build_matrix(list(range(2 ** n_small)), h_small, u_small).toarray()
jw_error = np.max(np.abs(coded - explicit))
assert jw_error < 1e-10

# Example parameters.
F2DD, F4DD, F2PD, G1PD, G3PD = 10.0, 6.0, 6.0, 4.0, 2.5
ZETA_P, ZETA_D, TEN_DQ, GAMMA, N_D = 6.0, 0.04, 2.0, 0.3, 3
SLATER = {'dd': {2: F2DD, 4: F4DD}, 'pd': {2: F2PD},
          'exchange': {1: G1PD, 3: G3PD}}

# Term energies of d^2 and of p^5 d^1 against closed LS expressions.
f2, f4 = F2DD / 49, F4DD / 441
terms_d2 = [(21, -8 * f2 - 9 * f4), (9, 7 * f2 - 84 * f4), (9, 4 * f2 + f4),
            (5, -3 * f2 + 36 * f4), (1, 14 * f2 + 126 * f4)]
levels = np.linalg.eigvalsh(hamiltonian(0, 2, SLATER).toarray())
expected = np.sort(np.concatenate([np.full(g, e) for g, e in terms_d2]))
assert np.allclose(levels, expected, atol=1e-9)
common = -2 / 5 * G1PD - 9 / 35 * G3PD
terms_pd = []
for L, direct, exchange in ((1, -1 / 5, 4 / 3 * G1PD), (2, 1 / 5, 0.0),
                            (3, -2 / 35, 18 / 49 * G3PD)):
    terms_pd += [(3 * (2 * L + 1), common + direct * F2PD),
                 (2 * L + 1, common + direct * F2PD + exchange)]
levels = np.linalg.eigvalsh(hamiltonian(5, 1, SLATER).toarray())
expected = np.sort(np.concatenate([np.full(g, e) for g, e in terms_pd]))
assert np.allclose(levels, expected, atol=1e-9)


# Interactions that can only shift a whole configuration.
def is_constant(matrix):
    dense = matrix.toarray()
    return np.allclose(dense, dense[0, 0] * np.eye(len(dense)), atol=1e-9)


assert is_constant(hamiltonian(6, 2, SLATER)
                   - hamiltonian(6, 2, {'dd': SLATER['dd']}))
assert is_constant(hamiltonian(5, 2, {'dd': {0: 3.0}, 'pd': {0: 4.0}}))
assert is_constant(hamiltonian(5, 0, {'pp': {0: 3.0, 2: 5.0}}))

# Cubic field: the 4A2 to 4T2 gap of d^3 without spin-orbit coupling.
levels = np.linalg.eigvalsh(hamiltonian(6, 3, SLATER, ten_dq=TEN_DQ).toarray())
assert np.sum(np.abs(levels - levels[0]) < 1e-8) == 4
assert np.sum(np.abs(levels - levels[0] - TEN_DQ) < 1e-8) == 12

# Core spin-orbit coupling alone: two edges, strengths 2 to 1.
start_d0 = dipole(0, 0)[:, 0]
energy, vectors = np.linalg.eigh(hamiltonian(5, 1, {}, zeta_p=ZETA_P).toarray())
strength = (vectors.T @ start_d0) ** 2
edge3 = np.abs(energy + ZETA_P / 2) < 1e-8
edge2 = np.abs(energy - ZETA_P) < 1e-8
assert np.all(edge3 | edge2)
assert abs(strength[edge3].sum() / strength[edge2].sum() - 2) < 1e-9

# Exact termination of the recursion for d^0.
termination = []
for field in (0.0, TEN_DQ):
    h_d0 = hamiltonian(5, 1, SLATER, zeta_p=ZETA_P, zeta_d=ZETA_D, ten_dq=field)
    termination.append(len(lanczos(h_d0, start_d0, 30)[1]))
assert termination == [3, 7]

# Worked example: ground level and final-state matrix, averages removed.
fields = dict(zeta_p=ZETA_P, zeta_d=ZETA_D, ten_dq=TEN_DQ)
h_initial = hamiltonian(6, N_D, SLATER, **fields).toarray()
h_initial -= np.trace(h_initial) / len(h_initial) * np.eye(len(h_initial))
e_initial, v_initial = np.linalg.eigh(h_initial)
degeneracy = int(np.sum(e_initial - e_initial[0] < 1e-8))
assert degeneracy == 4
e_ground, ground = e_initial[0], v_initial[:, :degeneracy]
h_final = hamiltonian(5, N_D + 1, SLATER, **fields)
size = h_final.shape[0]
h_final = (h_final - h_final.diagonal().mean() * identity(size)).tocsr()
assert abs(h_final - h_final.T).max() < 1e-10
e_final, v_final = np.linalg.eigh(h_final.toarray())
distinct = 1 + int(np.sum(np.diff(e_final) > 1e-7))

# Dipole strength: two fifths per 3d hole, summed over polarization.
starts = {q: dipole(N_D, q) @ ground for q in (-1, 0, 1)}
total_strength = sum(np.sum(s ** 2) for s in starts.values()) / degeneracy
assert abs(total_strength - 2 / 5 * (10 - N_D)) < 1e-9

# Reference spectrum from all eigenstates.
omega = np.arange(np.floor(e_final[0] - e_ground - 2),
                  np.ceil(e_final[-1] - e_ground + 2), 0.02)
z = omega + e_ground + 1j * GAMMA
propagator = 1 / (z[:, None] - e_final[None, :])
amplitude = {q: v_final.T @ s for q, s in starts.items()}
weights = {q: np.sum(a ** 2, axis=1) / degeneracy for q, a in amplitude.items()}
g_full = propagator @ weights[0]
lorentz = GAMMA / pi / ((omega[:, None] + e_ground - e_final) ** 2 + GAMMA ** 2)
reference = lorentz @ weights[0]
peak = reference.max()
for q in (-1, 1):
    assert np.max(np.abs(lorentz @ weights[q] - reference)) < 1e-8 * peak
outer = np.einsum('fa,fb->fab', amplitude[0], amplitude[0]).reshape(size, -1)
ground_matrices = (lorentz @ outer).reshape(-1, degeneracy, degeneracy)
ground_values = np.linalg.eigvalsh(ground_matrices)
anisotropy = np.max(ground_values[:, -1] - ground_values[:, 0]) / peak
assert anisotropy > 1e-3

# Lanczos spectra and the a priori bound.
max_steps = 300
runs = [lanczos(h_final, starts[0][:, a], max_steps) for a in range(degeneracy)]
plain = [lanczos(h_final, starts[0][:, a], max_steps, False)
         for a in range(degeneracy)]
center, half_span = (e_final[0] + e_final[-1]) / 2, (e_final[-1] - e_final[0]) / 2
scaled = (z - center) / half_span
root = np.sqrt(scaled ** 2 - 1)
root = np.where(np.abs(scaled + root) > 1, root, -root)
rho = np.abs(scaled + root)
mu0_mean = weights[0].sum()
convergence = []
for steps in (10, 20, 40, 80, 160, 300):
    g_lanczos = sum(continued_fraction(z, *r[:3], steps) for r in runs) / degeneracy
    bound = 4 * mu0_mean * rho ** (-2.0 * steps) / (
        half_span * np.abs(root) * (1 - 1 / rho))
    assert np.all(np.abs(g_lanczos - g_full) <= bound + 1e-10)
    spectrum = -g_lanczos.imag / pi
    convergence.append((steps, np.max(np.abs(spectrum - reference)) / peak,
                        np.max(bound) / pi / peak))
assert convergence[-1][1] < 1e-3
g_plain = sum(continued_fraction(z, *r[:3], max_steps) for r in plain) / degeneracy
plain_error = np.max(np.abs(-g_plain.imag / pi - reference)) / peak
assert plain_error < 1e-3


def orthogonality_loss(run):
    return np.max(np.abs(run[3] @ run[3].T - np.eye(len(run[3]))))


loss_full = max(orthogonality_loss(r) for r in runs)
loss_plain = max(orthogonality_loss(r) for r in plain)
assert loss_full < 1e-10

# Moments: exact through order 2M-1, known first failure at order 2M.
few = 4
mu0, alpha, beta, _ = runs[0]
tri = (np.diag(alpha[:few] - center) + np.diag(beta[:few - 1], 1)
       + np.diag(beta[:few - 1], -1)) / half_span
vector = starts[0][:, 0].copy()
for order in range(2 * few + 1):
    exact_moment = starts[0][:, 0] @ vector
    lanczos_moment = mu0 * np.linalg.matrix_power(tri, order)[0, 0]
    if order < 2 * few:
        assert abs(exact_moment - lanczos_moment) < 1e-12
    else:
        failure = mu0 * np.prod((beta[:few] / half_span) ** 2)
        assert abs((exact_moment - lanczos_moment) / failure - 1) < 1e-5
    vector = (h_final @ vector - center * vector) / half_span

# Core-hole character: l.s of the 2p shell is -1/2 for j=3/2, +1 for j=1/2.
core_ls = hamiltonian(5, N_D + 1, {}, zeta_p=1.0)
ls_value = np.sum(v_final * (core_ls @ v_final), axis=0)
j32_fraction = 2 / 3 * (1 - ls_value)
assert j32_fraction.min() > -1e-9 and j32_fraction.max() < 1 + 1e-9
character = (lorentz @ (weights[0] * j32_fraction)) / reference
candidates, _ = find_peaks(spectrum, height=0.03 * spectrum.max())
chosen = np.sort(candidates[np.argsort(spectrum[candidates])[-6:]])
main = int(np.argmax(spectrum))
hartree = physical_constants['Hartree energy in eV'][0]

print(f"F2dd, F4dd = {F2DD}, {F4DD} eV")
print(f"F2pd, G1pd, G3pd = {F2PD}, {G1PD}, {G3PD} eV")
print(f"zeta_p, zeta_d = {ZETA_P}, {ZETA_D} eV")
print(f"10Dq, half width Gamma = {TEN_DQ}, {GAMMA} eV")
print(f"3d electrons in initial state = {N_D}")
print(f"determinants initial, final = {len(h_initial)}, {size}")
print(f"nonzeros of H_f = {h_final.nnz}, filling = {h_final.nnz / size**2:.5f}")
print(f"largest Jordan-Wigner difference = {jw_error:.1e} (random units)")
print(f"d0 Lanczos steps, spherical and cubic = {termination[0]}, {termination[1]}")
print(f"ground energy from average = {e_ground:.5f} eV")
print(f"ground degeneracy = {degeneracy}")
print(f"gap to next level = {e_initial[degeneracy] - e_ground:.5f} eV")
print(f"H_f lowest, highest = {e_final[0]:.4f}, {e_final[-1]:.4f} eV")
print(f"half span of H_f = {half_span:.4f} eV")
print(f"distinct levels of H_f = {distinct}")
print(f"strength, all polarizations = {total_strength:.6f} (relative)")
print(f"strength, one polarization = {mu0_mean:.6f} (relative)")
print(f"ground-state anisotropy / peak = {anisotropy:.5f}")
d0_run = lanczos(h_d0, start_d0, 30)
print("cubic d0 recursion: step, alpha (eV), beta (eV)")
for j in range(3):
    print(f"  {j + 1}  {d0_run[1][j]:.5f}  {d0_run[2][j]:.5f}")
print("d3 convergence: steps, max error / peak, bound / peak")
for steps, error, limit in convergence:
    print(f"  {steps:3d}  {error:.2e}  {limit:.2e}")
print(f"orthogonality loss, reorthogonalized = {loss_full:.1e}")
print(f"orthogonality loss, plain = {loss_plain:.1e}")
print(f"plain 300-step error / peak = {plain_error:.2e}")
print("peaks: energy (eV), height (1/eV), 2p3/2-hole fraction")
for i in chosen:
    print(f"  {omega[i]:.2f}  {spectrum[i]:.5f}  {character[i]:.4f}")
print(f"main peak = {omega[main]:.2f} eV = {omega[main] / hartree:.5f} hartree")
print(f"main peak height, Lanczos = {spectrum[main]:.7f} 1/eV")
print(f"main peak height, full = {reference[main]:.7f} 1/eV")
print("every check passed")
```

Printed output:

```
F2dd, F4dd = 10.0, 6.0 eV
F2pd, G1pd, G3pd = 6.0, 4.0, 2.5 eV
zeta_p, zeta_d = 6.0, 0.04 eV
10Dq, half width Gamma = 2.0, 0.3 eV
3d electrons in initial state = 3
determinants initial, final = 120, 1260
nonzeros of H_f = 21684, filling = 0.01366
largest Jordan-Wigner difference = 7.1e-15 (random units)
d0 Lanczos steps, spherical and cubic = 3, 7
ground energy from average = -4.91935 eV
ground degeneracy = 4
gap to next level = 1.98463 eV
H_f lowest, highest = -10.1146, 16.3989 eV
half span of H_f = 13.2567 eV
distinct levels of H_f = 420
strength, all polarizations = 2.800000 (relative)
strength, one polarization = 0.933333 (relative)
ground-state anisotropy / peak = 0.58604
cubic d0 recursion: step, alpha (eV), beta (eV)
  1  1.89048  4.31305
  2  1.20432  2.22399
  3  -1.87755  4.06211
d3 convergence: steps, max error / peak, bound / peak
   10  1.03e+00  1.78e+01
   20  5.12e-01  1.13e+01
   40  9.05e-02  4.59e+00
   80  5.03e-03  7.51e-01
  160  3.92e-05  2.01e-02
  300  1.73e-09  3.56e-05
orthogonality loss, reorthogonalized = 1.1e-15
orthogonality loss, plain = 6.1e-01
plain 300-step error / peak = 4.08e-09
peaks: energy (eV), height (1/eV), 2p3/2-hole fraction
  -2.36  0.10157  0.9872
  -1.12  0.14284  0.9848
  0.18  0.12623  0.9801
  6.98  0.13587  0.4295
  8.26  0.06620  0.2410
  9.36  0.08362  0.1761
main peak = -1.12 eV = -0.04116 hartree
main peak height, Lanczos = 0.1428388 1/eV
main peak height, full = 0.1428388 1/eV
every check passed
```
